# The fast multipole method for Coulomb potentials: error bounds and cost: verification in Python

```python
# Tested: (A) charges within radius a, field point R>a, Q=sum|q|:
#   |Phi-Phi_p| <= Q/(R-a)*(a/R)^(p+1), equality for a charge at radius a on the ray to the field point.
# (B) FMM, uniform octree of depth L, s charges per leaf, near = index difference <= w,
#   total-order-p translations: err_i <= (1+th)/(1-th)*th^(p+1)*S_i, th=sqrt3/(w+1),
#   S_i=sum|q_j|/r_ij; for w=1 work/N <= 27 s + (1528/7) T/s + 2K, K=(p+1)^2,
#   T = multiply-adds per translation.  With w_u=z+i(x cos u+y sin u):
#   A_n^m=<w^n e^{-imu}>/n!, B_n^m=n!<e^{imu}/w^(n+1)> for z>0.  Atomic units.
import numpy as np, sympy as sp, mpmath as mp
from itertools import product
from math import comb, factorial, log, ceil, sqrt
from scipy.special import eval_legendre
from scipy.spatial.distance import cdist
from scipy.ndimage import convolve
from scipy.constants import physical_constants

rng = np.random.default_rng(7)
idx = lambda n, m: n*n + n + m

def regular(r, p):
    z, xi = r[..., 2], r[..., 0] + 1j*r[..., 1]
    A = np.zeros(r.shape[:-1] + ((p+1)**2,), complex)
    A[..., 0] = 1
    for n in range(1, p+1):
        for m in range(-n, n+1):
            v = 0
            if abs(m) < n: v = v + z*A[..., idx(n-1, m)]
            if abs(m-1) < n: v = v + 0.5j*np.conj(xi)*A[..., idx(n-1, m-1)]
            if abs(m+1) < n: v = v + 0.5j*xi*A[..., idx(n-1, m+1)]
            A[..., idx(n, m)] = v/n
    return A

def irregular(r, p):
    nm = [(n, m) for n in range(p+1) for m in range(-n, n+1)]
    f = np.array([float(factorial(n+m)*factorial(n-m)) for n, m in nm])
    e = np.array([2*n+1 for n, m in nm])
    return np.conj(regular(r, p))*f/np.linalg.norm(r, axis=-1)[..., None]**e

def fmm(pos, q, L, h, p, w):
    """Returns potentials and the operations counted while running
    (translations counted by their structurally nonzero entries)."""
    K, n = (p+1)**2, 2**L
    a, b, c = np.array([(idx(j, k), idx(l, m), idx(j+l, k+m)) for j in range(p+1)
                        for l in range(p+1-j) for k in range(-j, j+1)
                        for m in range(-l, l+1)]).T
    def mat(row, col, val):
        X = np.zeros((K, K), complex); X[row, col] = val; return X
    app = lambda V, X: (V.reshape(-1, K) @ X).reshape(V.shape)
    cnt = dict(m2m=0, m2l=0, l2l=0, near=0, part=0, T=len(a))
    rel = pos - ((np.indices((n, n, n)).transpose(1, 2, 3, 0) + 0.5)*h)[..., None, :]
    M = {L: np.einsum('xyzs,xyzsk->xyzk', q, regular(rel, p))}
    cnt['part'] += q.size*K
    for l in range(L, 2, -1):
        M[l-1] = np.zeros((2**(l-1),)*3 + (K,), complex)
        for o in product((0, 1), repeat=3):
            A = regular((np.array(o) - 0.5)*h*2**(L-l), p)
            M[l-1] += app(M[l][o[0]::2, o[1]::2, o[2]::2], mat(b, c, A[a]))
            cnt['m2m'] += 8**(l-1)
    offs = np.array([o for o in product(range(-2*w-1, 2*w+2), repeat=3)
                     if max(map(abs, o)) > w])
    loc = None
    for l in range(2, L+1):
        nl, hl = 2**l, h*2**(L-l)
        new = np.zeros((nl,)*3 + (K,), complex)
        if loc is not None:
            for o in product((0, 1), repeat=3):
                A = regular(-(np.array(o) - 0.5)*hl, p)
                new[o[0]::2, o[1]::2, o[2]::2] += app(loc, mat(c, a, A[b]))
                cnt['l2l'] += 8**(l-1)
        t = np.arange(nl)
        ok = {o: t[(t-o >= 0) & (t-o < nl) & (abs(t//2 - (t-o)//2) <= w)]
              for o in range(-2*w-1, 2*w+2)}
        for o, B in zip(offs, irregular(offs*float(hl), p)):
            tg = [ok[int(x)] for x in o]
            m = len(tg[0])*len(tg[1])*len(tg[2])
            if m:
                src = M[l][np.ix_(*[u - x for u, x in zip(tg, o)])]
                new[np.ix_(*tg)] += app(src, mat(b, a, B[c]))
                cnt['m2l'] += m
        loc = new
    phi = np.einsum('xyzk,xyzsk->xyzs', loc, regular(-rel, p)).real.copy()
    cnt['part'] += q.size*K
    for o in product(range(-w, w+1), repeat=3):
        st = tuple(slice(max(0, x), n + min(0, x)) for x in o)
        ss = tuple(slice(max(0, -x), n + min(0, -x)) for x in o)
        r2 = sum((pos[st][..., :, None, k] - pos[ss][..., None, :, k])**2 for k in range(3))
        cnt['near'] += r2.size
        if not any(o):
            i = np.arange(q.shape[-1]); r2[..., i, i] = np.inf; cnt['near'] -= q.size
        phi[st] += np.einsum('xyzts,xyzs->xyzt', 1/np.sqrt(r2), q[ss])
    cnt['W'] = cnt['near'] + cnt['part'] + cnt['T']*(cnt['m2m'] + cnt['m2l'] + cnt['l2l'])
    return phi.ravel(), cnt

def fill(L, s, h):
    n = 2**L
    return (np.indices((n, n, n)).transpose(1, 2, 3, 0)[..., None, :]
            + rng.random((n, n, n, s, 3)))*h

def direct(P, q, sel):
    out = []
    for ch in np.array_split(sel, max(1, len(sel)//128)):
        D = cdist(P[ch], P); D[np.arange(len(ch)), ch] = np.inf
        out.append((1/D) @ q)
    return np.concatenate(out)

Tform = lambda p: comb(p+4, 4) + 2*comb(p+3, 4) + comb(p+2, 4)
def closed(L, s, p, w):
    pi = lambda m: (2*w+1)*m - w*(w+1)
    N = s*8**L
    m2l = sum((4*pi(2**(l-1)))**3 - pi(2**l)**3 for l in range(2, L+1))
    up = sum(8**l for l in range(3, L+1))
    return s*s*pi(2**L)**3 - N + 2*(p+1)**2*N + Tform(p)*(m2l + 2*up), m2l
linbound = lambda s, p: 27*s + 1528/7*Tform(p)/s + 2*(p+1)**2

# ---- integral representations, generating function, derivatives
u = 2*np.pi*np.arange(400)/400
r0 = np.array([0.3, -0.5, 0.8]); wu = r0[2] + 1j*(r0[0]*np.cos(u) + r0[1]*np.sin(u))
assert abs(np.mean(1/wu) - 1/np.linalg.norm(r0)) < 1e-13
A0, B0 = regular(r0, 6), irregular(r0, 6)
for n in range(7):
    for m in range(-n, n+1):
        assert abs(np.mean(wu**n*np.exp(-1j*m*u))/factorial(n) - A0[idx(n, m)]) < 1e-14
        bq = factorial(n)*np.mean(np.exp(1j*m*u)/wu**(n+1))
        assert abs(bq - B0[idx(n, m)]) < 1e-11*(1 + abs(bq))
mp.mp.dps = 60
mu = 0.37
for n, cf in enumerate(mp.taylor(lambda t: 1/mp.sqrt(1 - 2*mp.mpf(mu)*t + t*t), 0, 8)):
    lap = np.mean((mu + 1j*sqrt(1 - mu*mu)*np.cos(u))**n)
    assert abs(lap - float(cf)) < 1e-13 and abs(float(cf) - eval_legendre(n, mu)) < 1e-13
x, y, z = sp.symbols('x y z')
rneg = np.array([0.4, 0.7, -0.9]); Bneg = irregular(rneg, 4)
for n, m in [(2, 0), (3, 2), (4, -1)]:
    f = 1/sp.sqrt(x*x + y*y + z*z)
    for _ in range(abs(m)): f = sp.I*(f.diff(x) + sp.sign(m)*sp.I*f.diff(y))
    for _ in range(n - abs(m)): f = -f.diff(z)
    assert abs(complex(f.evalf(subs=dict(zip((x, y, z), rneg)))) - Bneg[idx(n, m)]) < 1e-11

# ---- multipole bound
unit = lambda k: (lambda v: v/np.linalg.norm(v, axis=1)[:, None])(rng.normal(size=(k, 3)))
a, R, nq, eps = 5.0, 15.0, 40, 1e-6
src = unit(nq)*a*rng.random(nq)[:, None]**(1/3); qs = rng.choice([-1.0, 1.0], nq)
Q = abs(qs).sum(); fld = unit(200)*R
pn = ceil(log(Q/(eps*(R - a)))/log(R/a)) - 1
def mp_error(src, qs, fld, p):
    return abs((1/cdist(fld, src)) @ qs - (irregular(fld, p) @ (qs @ regular(src, p))).real)
bound = lambda p: Q/(R - a)*(a/R)**(p+1)
print(f"cluster: a={a} bohr, R={R} bohr, {nq} charges, Q={Q:.0f} e, net={qs.sum():.0f} e")
print(f"max |Phi| over 200 directions = {abs((1/cdist(fld, src)) @ qs).max():.5f} hartree/e")
for p in range(pn+1):
    e = mp_error(src, qs, fld, p).max()
    worst = mp_error(fld[:1]*a/R, np.array([Q]), fld[:1], p)[0]
    assert e <= bound(p) and abs(worst/bound(p) - 1) < 1e-5
    if p in (2, 4, 8, pn-1, pn):
        print(f"p={p}: err {e:.3e}, collinear {worst:.3e}, bound {bound(p):.3e} hartree/e")
assert mp_error(fld[:1]*a/R, np.array([Q]), fld[:1], pn)[0] < eps
assert mp_error(fld[:1]*a/R, np.array([Q]), fld[:1], pn-1)[0] > eps
volt = physical_constants['Hartree energy in eV'][0]
print(f"target {eps:.0e} hartree/e = {eps*volt*1e6:.2f} microvolt: p+1 >= "
      f"{log(Q/(eps*(R-a)))/log(R/a):.2f}, p = {pn}")
ins = [mp_error(fld[:1]*a/R, np.ones(1), fld[1:2]*4/R, p)[0] for p in range(5, 26)]
assert max(ins[-5:]) > 5*max(ins[:5])   # field point at 4 bohr, inside the sphere

# ---- corner pair R=(2,0,0), d=(1,1,1): convergence rate
t, m3 = mp.sqrt(3)/2, 1/mp.sqrt(3)
P0, P1, err = mp.mpf(1), m3, [1/mp.sqrt(3) - mp.mpf(1)/2]
for n in range(1, 421):
    err.append(err[-1] - t**n*P1/2)
    P0, P1 = P1, ((2*n+1)*m3*P1 - n*P0)/(n+1)
rate = float((max(map(abs, err[400:420]))/max(map(abs, err[200:220])))**(mp.mpf(1)/200))
assert abs(rate/float(t) - 1) < 0.01   # prefactor n^(-1/2) and phase shift it slightly
print(f"corner pair w=1: measured rate per order {rate:.4f}, theta {float(t):.4f}")

# ---- FMM against pairwise Legendre sums, and error bounds
h, L, s = 4.0, 3, 2
pos = fill(L, s, h); q = rng.choice([-1.0, 1.0], pos.shape[:-1])
P, qf = pos.reshape(-1, 3), q.ravel(); N = len(qf)
D = cdist(P, P); np.fill_diagonal(D, np.inf)
exact, S = (1/D) @ qf, (1/D) @ abs(qf)
print(f"FMM check: h={h} bohr, L={L}, s={s}, N={N}, mean S={S.mean():.3f} hartree/e")
for w in (1, 2):
    done = np.zeros((N, N), bool); far = []
    for l in range(2, L+1):
        hl = h*2**(L-l); box = np.floor(P/hl); cen = (box + 0.5)*hl
        sep = abs(box[:, None] - box[None]).max(-1) > w
        assert np.all(sep[done])
        i, j = np.nonzero(sep & ~done); done |= sep
        Rv = cen[i] - cen[j]; d = (P[j] - cen[j]) - (P[i] - cen[i])
        Rn, dn = np.linalg.norm(Rv, axis=1), np.linalg.norm(d, axis=1)
        far.append((i, j, Rn, dn, (Rv*d).sum(1)/(Rn*dn)))
    i, j, Rn, dn, cg = map(np.concatenate, zip(*far))
    th = sqrt(3)/(w+1); assert (dn/Rn).max() <= th
    print(f"w={w}: theta={th:.4f}, largest |d|/R={(dn/Rn).max():.4f}, list max={7*(2*w+1)**3}")
    for p in (3, 6):
        phi, cnt = fmm(pos, q, L, h, p, w)
        tr = sum(dn**n*eval_legendre(n, cg)/Rn**(n+1) for n in range(p+1))
        ref = np.where(done, 0, 1/D) @ qf + np.bincount(i, tr*qf[j], N)
        pb = np.bincount(i, abs(qf[j])*(dn/Rn)**(p+1)/(Rn - dn), N)
        fac = (1+th)/(1-th)*th**(p+1); dev = abs(phi - ref).max()
        assert dev < 1e-11 and np.all(abs(phi - exact) <= pb) and np.all(pb <= fac*S)
        assert (cnt['W'], cnt['m2l']) == closed(L, s, p, w) and cnt['T'] == Tform(p)
        print(f" p={p}: vs Legendre {dev:.0e} hartree/e; max err/S {(abs(phi-exact)/S).max():.2e},"
              f" pair bound/S {(pb/S).max():.2e}, factor {fac:.3e}")

# ---- counted work and error against N (w=1, like charges)
def run(L, s, p, nsel):
    pos = fill(L, s, h); q = np.ones(pos.shape[:-1]); N = q.size
    phi, cnt = fmm(pos, q, L, h, p, 1)
    assert (cnt['W'], cnt['m2l']) == closed(L, s, p, 1) and cnt['T'] == Tform(p)
    assert cnt['W'] <= N*linbound(s, p)
    sel = rng.choice(N, min(N, nsel), replace=False)
    ex = direct(pos.reshape(-1, 3), q.ravel(), sel); e = phi[sel] - ex
    return N, cnt, ex.mean(), sqrt(np.mean(e**2)), sqrt(np.mean((e/ex)**2))
p, s = 4, 8
print(f"scaling: p={p}, s={s}, K={(p+1)**2}, T={Tform(p)}, bound W/N={linbound(s, p):.1f} ops")
res = [run(L, s, p, 1024) for L in (2, 3, 4)]
for N, c, Sm, ea, er in res:
    print(f"N={N}: M2L {c['m2l']}, M2M {c['m2m']}, near {c['near']}, W/N {c['W']/N:.1f} ops")
    print(f"  mean S {Sm:.2f}, rms err {ea:.2e} hartree/e, rms err/S {er:.2e}")
for r1, r2 in zip(res, res[1:]):
    assert abs(r2[2]/r1[2] - 4) < 0.15   # sampling noise of the mean near 1 percent
    g = r2[1]['W']/r1[1]['W']
    print(f"N x8: S ratio {r2[2]/r1[2]:.3f}, W ratio {g:.2f}, exponent {log(g)/log(8):.3f}")
assert res[2][4] < 3*res[0][4] and res[2][3] > res[1][3]
g = closed(8, s, p, 1)[0]/closed(7, s, p, 1)[0]
print(f"closed form L=7->8: W ratio {g:.3f}, exponent {log(g)/log(8):.4f}, "
      f"W/N {closed(8, s, p, 1)[0]/(s*8**8):.1f} ops")

sopt = lambda p: sqrt(1528*Tform(p)/189)
Ws = {}
for L, s in ((2, 256), (3, 32), (4, 4)):
    N, c, *_ = run(L, s, 4, 128); Ws[s] = c['W']
    print(f"N={N}, p=4, L={L}, s={s}: W={c['W']:.3e} ops, direct {N*(N-1):.3e} ops")
assert min(Ws, key=Ws.get) == min(Ws, key=lambda v: abs(log(v/sopt(4))))

# ---- crossover against a direct sum of N(N-1) terms (each pair evaluated twice);
#      building the translation tables is not counted
for p in (4, 10):
    K, T, al = (p+1)**2, Tform(p), 1 - 1000/4096
    Nx = (K + sqrt(K*K + al*3096*T))/al; lo = int(Nx//64)
    print(f"p={p}: T={T}, p^4/6={p**4/6:.0f}, s*={sopt(p):.1f}, "
          f"W/N bound at s*={linbound(sopt(p), p):.0f} ops, crossover N={Nx:.0f}")
    for s, wins in ((lo, False), (lo+1, True)):
        N, c, _, _, er = run(2, s, p, 512)
        assert (c['W'] < N*(N-1)) == wins and closed(3, s/8, p, 1)[0] > c['W']
        print(f"  N={N}: W/direct={c['W']/(N*(N-1)):.4f}, rms err/S {er:.2e}")

# ---- clustered charges, density ~ r^(-5/2), on a uniform tree with mean s=8
per = []
for L in (4, 5):
    N, n = 8*8**L, 2**L
    pts = 0.5 + unit(N)*0.5*rng.random(N)[:, None]**2
    H = np.histogramdd(pts, bins=(n, n, n), range=[(0, 1)]*3)[0]
    per.append(((H*convolve(H, np.ones((3, 3, 3)), mode='constant')).sum() - N)/N)
    print(f"clustered N={N}: near pairs per charge {per[-1]:.0f} (uniform < {27*8})")
print(f"clustered growth for N x8: {per[1]/per[0]:.3f}, predicted {8**(2/3):.3f}")
assert abs(per[1]/per[0] - 8**(2/3)) < 0.3
print("all good")
```

It prints:

```
cluster: a=5.0 bohr, R=15.0 bohr, 40 charges, Q=40 e, net=6 e
max |Phi| over 200 directions = 0.51263 hartree/e
p=2: err 7.797e-03, collinear 1.481e-01, bound 1.481e-01 hartree/e
p=4: err 8.694e-04, collinear 1.646e-02, bound 1.646e-02 hartree/e
p=8: err 8.765e-06, collinear 2.032e-04, bound 2.032e-04 hartree/e
p=12: err 4.894e-08, collinear 2.509e-06, bound 2.509e-06 hartree/e
p=13: err 1.846e-08, collinear 8.363e-07, bound 8.363e-07 hartree/e
target 1e-06 hartree/e = 27.21 microvolt: p+1 >= 13.84, p = 13
corner pair w=1: measured rate per order 0.8654, theta 0.8660
FMM check: h=4.0 bohr, L=3, s=2, N=1024, mean S=59.777 hartree/e
w=1: theta=0.8660, largest |d|/R=0.7688, list max=189
 p=3: vs Legendre 8e-15 hartree/e; max err/S 7.51e-04, pair bound/S 5.00e-02, factor 7.835e+00
 p=6: vs Legendre 1e-14 hartree/e; max err/S 1.29e-04, pair bound/S 7.78e-03, factor 5.089e+00
w=2: theta=0.5774, largest |d|/R=0.5073, list max=875
 p=3: vs Legendre 1e-14 hartree/e; max err/S 1.87e-04, pair bound/S 6.98e-03, factor 4.147e-01
 p=6: vs Legendre 1e-14 hartree/e; max err/S 4.80e-06, pair bound/S 3.16e-04, factor 7.980e-02
scaling: p=4, s=8, K=25, T=155, bound W/N=4495.3 ops
N=512: M2L 3096, M2M 0, near 63488, W/N 1111.3 ops
  mean S 59.87, rms err 6.39e-03 hartree/e, rms err/S 1.06e-04
N=4096: M2L 56448, M2M 512, near 677376, W/N 2390.2 ops
  mean S 239.69, rms err 1.11e-02 hartree/e, rms err/S 4.90e-05
N=32768: M2L 640584, M2M 4608, near 6196736, W/N 3312.8 ops
  mean S 964.17, rms err 3.43e-02 hartree/e, rms err/S 4.00e-05
N x8: S ratio 4.003, W ratio 17.21, exponent 1.368
N x8: S ratio 4.023, W ratio 11.09, exponent 1.157
closed form L=7->8: W ratio 8.151, exponent 1.0090, W/N 4411.5 ops
N=16384, p=4, L=2, s=256: W=6.682e+07 ops, direct 2.684e+08 ops
N=16384, p=4, L=3, s=32: W=2.061e+07 ops, direct 2.684e+08 ops
N=16384, p=4, L=4, s=4: W=1.031e+08 ops, direct 2.684e+08 ops
p=4: T=155, p^4/6=43, s*=35.4, W/N bound at s*=1962 ops, crossover N=831
  N=768: W/direct=1.1230, rms err/S 9.18e-05
  N=832: W/direct=0.9975, rms err/S 7.39e-05
p=10: T=2926, p^4/6=1667, s*=153.8, W/N bound at s*=8547 ops, crossover N=3626
  N=3584: W/direct=1.0169, rms err/S 1.15e-06
  N=3648: W/direct=0.9912, rms err/S 1.14e-06
clustered N=32768: near pairs per charge 7070 (uniform < 216)
clustered N=262144: near pairs per charge 28229 (uniform < 216)
clustered growth for N x8: 3.993, predicted 4.000
all good
```
